# The binomial Qn distribution of a silicate from random bridging: a numerical check

```python
"""
Result under test: in an alkali silicate with r = M/Si, if the four corners of
a tetrahedron are independently bridging, the fraction with n bridging corners is
    P(Qn) = C(4,n) p**n (1-p)**(4-n),   p = 1 - r/4,   0 <= r <= 4.
Symbols: x = mole fraction of M2O, r = 2x/(1-x), p = bridging fraction of corners,
m = 4-n = number of non-bridging corners, w = energy cost of each pair of
non-bridging corners on one tetrahedron, T = temperature.
The law is compared with explicit networks whose bridges are cut at random.
The neglected energy w and free oxide ions are then sized for the example.
"""
from fractions import Fraction
from itertools import combinations
from math import comb

import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

K_B = constants.k / constants.e  # eV/K


def binomial_q(r):
    p = 1 - r / 4
    return np.array([comb(4, n) * p**n * (1 - p)**(4 - n) for n in range(5)])


def diamond_bridges(cells):
    """Ends of all bridges in a periodic diamond network of tetrahedra."""
    size = 4 * cells
    corners = 4 * np.array(list(np.ndindex(cells, cells, cells)))
    basis = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    steps = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    first = (corners[:, None, :] + basis).reshape(-1, 3)
    second = (first[:, None, :] + steps) % size
    codes = (second[..., 0] * size + second[..., 1]) * size + second[..., 2]
    unique, inverse = np.unique(codes.ravel(), return_inverse=True)
    end_a = np.repeat(np.arange(len(first)), 4)
    end_b = inverse.ravel() + len(first)
    total = len(first) + len(unique)
    degree = np.bincount(np.concatenate([end_a, end_b]), minlength=total)
    assert np.all(degree == 4)
    return end_a, end_b, total


def count_bridging(end_a, end_b, alive, total):
    ends = np.concatenate([end_a[alive], end_b[alive]])
    return np.bincount(ends, minlength=total)


# Stoichiometry: solve the oxygen and corner balances from mole counts.
for x in (0.0, 0.1, 0.25, 1 / 3, 0.5, 0.6, 2 / 3):
    silicon, oxygen = 1 - x, x + 2 * (1 - x)
    bridging, terminal = np.linalg.solve([[1, 1], [2, 1]], [oxygen, 4 * silicon])
    ratio = 2 * x / (1 - x)
    corner_fraction = 2 * bridging / (4 * silicon)
    assert abs(corner_fraction - (1 - ratio / 4)) < 1e-12
    assert abs(corner_fraction - (2 - 3 * x) / (2 - 2 * x)) < 1e-12
    assert abs(terminal / silicon - ratio) < 1e-12
    assert abs(bridging / oxygen - (4 - ratio) / (4 + ratio)) < 1e-12

# Complete enumeration: 8 tetrahedra, 16 bridges, 4 cuts (r = 1).
a_small, b_small, n_small = diamond_bridges(1)
tally = np.zeros(5, dtype=int)
ways = 0
for cuts in combinations(range(16), 4):
    alive = np.ones(16, dtype=bool)
    alive[list(cuts)] = False
    bridges = count_bridging(a_small, b_small, alive, n_small)
    tally += np.bincount(bridges, minlength=5)
    ways += 1
for n in range(5):
    counted = Fraction(int(tally[n]), ways * n_small)
    assert counted == Fraction(comb(4, n) * comb(12, 12 - n), comb(16, 4))
small_q = tally / (ways * n_small)


def finite_deviation(tetrahedra):
    """Largest difference of the finite-sample law from the binomial, r = 1."""
    cuts = tetrahedra // 2
    law = [comb(4, n) * comb(2 * tetrahedra - 4, 2 * tetrahedra - cuts - n)
           / comb(2 * tetrahedra, cuts) for n in range(5)]
    return np.max(np.abs(np.array(law) - binomial_q(1.0)))


deviation_400, deviation_800 = finite_deviation(400), finite_deviation(800)
assert abs(deviation_400 / deviation_800 - 2) < 0.05

# Large network with randomly cut bridges; tolerances cover sampling noise.
rng = np.random.default_rng(12345)
end_a, end_b, n_sites = diamond_bridges(20)
lattice = {}
for r in (0.5, 1.0, 2.0, 3.0):
    n_cuts = int(round(r * n_sites / 2))
    alive = np.ones(len(end_a), dtype=bool)
    alive[rng.choice(len(end_a), n_cuts, replace=False)] = False
    bridges = count_bridging(end_a, end_b, alive, n_sites)
    found = np.bincount(bridges, minlength=5) / n_sites
    assert np.max(np.abs(found - binomial_q(r))) < 0.01
    assert abs(bridges.mean() - (4 - r)) < 1e-12
    assert abs(bridges.var() - r * (4 - r) / 4) < 0.03
    lattice[r] = found
    if r == 1.0:
        mean_n, variance_n = bridges.mean(), bridges.var()
        neighbour_corr = np.corrcoef(bridges[end_a], bridges[end_b])[0, 1]
        own_corners = alive.reshape(-1, 4).astype(float)
        corner_corr = np.corrcoef(own_corners.T)[np.triu_indices(4, 1)]
        largest_corner_corr = np.max(np.abs(corner_corr))
        assert abs(neighbour_corr - 0.25) < 0.02
        assert largest_corner_corr < 0.03
    random_ratio = found[2] * found[4] / found[3]**2
    if r <= 2:  # enough Q4 units for a meaningful sampled ratio
        assert abs(random_ratio - 3 / 8) < 0.03

# Composition at which each intermediate species is most abundant.
peaks = {}
for n in (1, 2, 3):
    best = minimize_scalar(lambda r: -binomial_q(r)[n], bounds=(0, 4),
                           method="bounded", options={"xatol": 1e-9})
    assert abs(best.x - (4 - n)) < 1e-5
    peaks[n] = (best.x, -best.fun)

# Neglected energy between non-bridging corners on one tetrahedron.
r_example = 1.0
w = 0.20            # eV, rough model value
T_glass = 750.0     # K, rough freezing temperature
T_melt = 1500.0     # K, rough melt temperature
m_values = np.arange(5)


def weights(temperature):
    degeneracy = np.array([comb(4, m) for m in range(5)], dtype=float)
    energy = w * m_values * (m_values - 1) / 2
    return degeneracy * np.exp(-energy / (K_B * temperature))


def interacting_q(r, temperature):
    g = weights(temperature)

    def normalized(log_z):
        q = g * np.exp(log_z * m_values)
        return q / q.sum()

    root = brentq(lambda s: normalized(s) @ m_values - r, -40, 40, xtol=1e-13)
    return normalized(root)[::-1]


def fixed_composition_q(tetrahedra, terminal, temperature):
    """Sum over all ways to share a fixed number of non-bridging corners."""
    g = weights(temperature)
    g = g / g.sum()
    rest = np.array([1.0])
    for _ in range(tetrahedra - 1):
        rest = np.convolve(rest, g)[:terminal + 1]
    joint = np.array([g[m] * rest[terminal - m] for m in range(5)])
    return (joint / joint.sum())[::-1]


def species_ratio(q):
    return q[2] * q[4] / q[3]**2


q_glass = interacting_q(r_example, T_glass)
q_melt = interacting_q(r_example, T_melt)
for temperature, q in ((T_glass, q_glass), (T_melt, q_melt)):
    direct = fixed_composition_q(1000, 1000, temperature)
    assert np.max(np.abs(direct - q)) < 0.002  # finite-sample difference
    predicted = 3 / 8 * np.exp(-w / (K_B * temperature))
    assert abs(species_ratio(direct) / predicted - 1) < 0.01
    assert abs(q @ np.arange(5) - (4 - r_example)) < 1e-9
variance_glass = q_glass @ np.arange(5)**2 - (4 - r_example)**2
assert variance_glass < r_example * (4 - r_example) / 4
T_random = w / (K_B * np.log(1 / 0.9))
hot_ratio = species_ratio(interacting_q(r_example, T_random))
assert abs(hot_ratio / (3 / 8) - 0.9) < 1e-6

# Neglected free oxide, F per Si, from bridging * F / nonbridging**2 = constant.
oxide_constant = 0.01


def oxide_balance(free):
    terminal = r_example - 2 * free
    bridging = 2 + r_example / 2 - terminal - free
    return bridging * free - oxide_constant * terminal**2


free_oxide = brentq(oxide_balance, 0, r_example / 2)
estimate = oxide_constant * r_example**2 / (2 - r_example / 2)
assert abs(estimate / free_oxide - 1) < 0.05
bridging_left = 2 + r_example / 2 - (r_example - 2 * free_oxide) - free_oxide
p_example = 1 - r_example / 4
p_shift = 2 * bridging_left / 4 - p_example
assert abs(p_shift - free_oxide / 2) < 1e-12
q_oxide = binomial_q(r_example - 2 * free_oxide)

q_random = binomial_q(r_example)
x_example = r_example / (2 + r_example)
print(f"alkali-to-silicon ratio r = {r_example:.2f}")
print(f"M2O content = {100 * x_example:.2f} mol%")
print(f"bridging fraction of corners p = {p_example:.4f}")
print(f"bridging fraction of oxygens = {(4-r_example)/(4+r_example):.4f}")
for n in range(4, -1, -1):
    print(f"Q{n}: binomial {q_random[n]:.4f}, network {lattice[1.0][n]:.4f}, "
          f"8-unit cell {small_q[n]:.4f}")
print(f"tetrahedra in large network = {n_sites}")
print(f"network mean n = {mean_n:.4f}, variance = {variance_n:.4f}")
print(f"binomial variance = {r_example * (4 - r_example) / 4:.4f}")
print(f"parent-network neighbour correlation, cut bridges included = {neighbour_corr:.4f}")
print(f"largest same-tetrahedron corner correlation = {largest_corner_corr:.4f}")
print(f"largest finite-size error, N=400: {deviation_400:.6f}")
print(f"largest finite-size error, N=800: {deviation_800:.6f}")
for r in (0.5, 2.0, 3.0):
    print(f"r={r:.1f} binomial Q0..Q4:", " ".join(f"{v:.4f}" for v in binomial_q(r)))
    print(f"r={r:.1f} network  Q0..Q4:", " ".join(f"{v:.4f}" for v in lattice[r]))
for n in (3, 2, 1):
    print(f"Q{n} peak: r = {peaks[n][0]:.4f}, fraction = {peaks[n][1]:.4f}")
print(f"random ratio Q2*Q4/Q3^2 = {species_ratio(q_random):.4f}")
print(f"assumed pair energy w = {w:.2f} eV")
for name, temperature, q in (("glass", T_glass, q_glass), ("melt", T_melt, q_melt)):
    print(f"{name}: T = {temperature:.0f} K, kT = {K_B * temperature:.5f} eV")
    print(f"{name}: exp(-w/kT) = {np.exp(-w / (K_B * temperature)):.5f}")
    print(f"{name}: Q0..Q4 =", " ".join(f"{v:.5f}" for v in q))
    print(f"{name}: ratio Q2*Q4/Q3^2 = {species_ratio(q):.5f}")
print(f"glass variance of n with w = {variance_glass:.4f}")
print(f"glass Q3 with w / binomial Q3 = {q_glass[3] / q_random[3]:.3f}")
print(f"formal T for 90% of random ratio = {T_random:.0f} K")
print(f"assumed free-oxide constant = {oxide_constant:.3f}")
print(f"free oxide per Si = {free_oxide:.5f}")
print(f"shift of p from free oxide = {p_shift:.5f}")
print(f"Q4 change from free oxide = {q_oxide[4] - q_random[4]:.5f}")
print(f"Q3 change from free oxide = {q_oxide[3] - q_random[3]:.6f}")
print("success")
```

Running it gives:

```
alkali-to-silicon ratio r = 1.00
M2O content = 33.33 mol%
bridging fraction of corners p = 0.7500
bridging fraction of oxygens = 0.6000
Q4: binomial 0.3164, network 0.3159, 8-unit cell 0.2720
Q3: binomial 0.4219, network 0.4216, 8-unit cell 0.4835
Q2: binomial 0.2109, network 0.2125, 8-unit cell 0.2176
Q1: binomial 0.0469, network 0.0463, 8-unit cell 0.0264
Q0: binomial 0.0039, network 0.0036, 8-unit cell 0.0005
tetrahedra in large network = 64000
network mean n = 3.0000, variance = 0.7461
binomial variance = 0.7500
parent-network neighbour correlation, cut bridges included = 0.2502
largest same-tetrahedron corner correlation = 0.0108
largest finite-size error, N=400: 0.001058
largest finite-size error, N=800: 0.000528
r=0.5 binomial Q0..Q4: 0.0002 0.0068 0.0718 0.3350 0.5862
r=0.5 network  Q0..Q4: 0.0003 0.0067 0.0720 0.3347 0.5863
r=2.0 binomial Q0..Q4: 0.0625 0.2500 0.3750 0.2500 0.0625
r=2.0 network  Q0..Q4: 0.0637 0.2473 0.3767 0.2500 0.0623
r=3.0 binomial Q0..Q4: 0.3164 0.4219 0.2109 0.0469 0.0039
r=3.0 network  Q0..Q4: 0.3169 0.4208 0.2118 0.0465 0.0041
Q3 peak: r = 1.0000, fraction = 0.4219
Q2 peak: r = 2.0000, fraction = 0.3750
Q1 peak: r = 3.0000, fraction = 0.4219
random ratio Q2*Q4/Q3^2 = 0.3750
assumed pair energy w = 0.20 eV
glass: T = 750 K, kT = 0.06463 eV
glass: exp(-w/kT) = 0.04530
glass: Q0..Q4 = 0.00000 0.00027 0.10309 0.79302 0.10362
glass: ratio Q2*Q4/Q3^2 = 0.01699
melt: T = 1500 K, kT = 0.12926 eV
melt: exp(-w/kT) = 0.21283
melt: Q0..Q4 = 0.00001 0.00456 0.17515 0.63598 0.18430
melt: ratio Q2*Q4/Q3^2 = 0.07981
glass variance of n with w = 0.2078
glass Q3 with w / binomial Q3 = 1.880
formal T for 90% of random ratio = 22028 K
assumed free-oxide constant = 0.010
free oxide per Si = 0.00647
shift of p from free oxide = 0.00323
Q4 change from free oxide = 0.00549
Q3 change from free oxide = -0.000047
success
```
